# Thermal pressure and the adiabatic-isothermal ratio

**Conventions.** The solid is a single phase under hydrostatic pressure $P$, and its equilibrium states are labelled by volume $V$ and temperature $T$. The extensive quantities $V$, $S$ (entropy), $U$ (energy), $F=U-TS$, $C_V$ and $C_P$ refer to one formula unit. Further,

$$\alpha=\frac1V\left(\frac{\partial V}{\partial T}\right)_P,\qquad K_T=-V\left(\frac{\partial P}{\partial V}\right)_T,\qquad K_S=-V\left(\frac{\partial P}{\partial V}\right)_S,\qquad \gamma=V\left(\frac{\partial P}{\partial U}\right)_V .$$

Both $K_T$ and $C_V$ are taken as positive.

## Problem 1: The thermal pressure identity

Show that $(\partial P/\partial T)_V=\alpha K_T=\gamma C_V/V$, and obtain the pressure rise on heating at fixed volume.

**Solution.** The differential of $P(V,T)$ is

$$dP=-\frac{K_T}{V}\,dV+\left(\frac{\partial P}{\partial T}\right)_V dT .$$

At constant pressure $dP=0$ and $dV=\alpha V\,dT$. Inserting both gives

$$\left(\frac{\partial P}{\partial T}\right)_V=\alpha K_T .$$

At constant volume, the chain rule with $(\partial U/\partial T)_V=C_V$ gives

$$\left(\frac{\partial P}{\partial T}\right)_V=\left(\frac{\partial P}{\partial U}\right)_V\left(\frac{\partial U}{\partial T}\right)_V=\frac{\gamma C_V}{V}.$$

The two right-hand sides are therefore equal. Integration at fixed $V$ yields

$$P(V,T)-P(V,T_0)=\int_{T_0}^{T}\alpha K_T\,dT'=\frac1V\int_{T_0}^{T}\gamma C_V\,dT'.$$

In the integrand, $\alpha$ and $K_T$ are the values at the state $(V,T')$, that is, along the path of constant volume.

## Problem 2: The ratio of the heat capacities

Show that $C_P/C_V=1+\alpha\gamma T$.

**Solution.** From $dF=-S\,dT-P\,dV$ follows the Maxwell relation $(\partial S/\partial V)_T=(\partial P/\partial T)_V$, which equals $\alpha K_T$ by Problem 1. Hence

$$dS=\frac{C_V}{T}\,dT+\alpha K_T\,dV .$$

At constant pressure $dV=\alpha V\,dT$ and $T\,dS=C_P\,dT$, so

$$C_P=C_V+TV\alpha^2K_T .$$

Division by $C_V$ and use of $\gamma=\alpha K_TV/C_V$ give

$$\frac{C_P}{C_V}=1+\alpha T\,\frac{\alpha K_TV}{C_V}=1+\alpha\gamma T .$$

## Problem 3: The ratio of the bulk moduli

Show that $K_S/K_T$ has the same value, and express $K_S-K_T$ through $C_V$.

**Solution.** Setting $dS=0$ in the entropy differential of Problem 2 gives the temperature change in an adiabatic volume change:

$$dT=-\frac{T\alpha K_T}{C_V}\,dV=-\gamma T\,\frac{dV}{V}.$$

A compression, $dV<0$, thus heats the solid if $\gamma>0$. The pressure change is

$$dP=-K_T\frac{dV}{V}+\alpha K_T\,dT=-K_T(1+\alpha\gamma T)\frac{dV}{V}.$$

By the definition of $K_S$,

$$\frac{K_S}{K_T}=1+\alpha\gamma T=\frac{C_P}{C_V}.$$

Replacing $\alpha K_T$ by $\gamma C_V/V$ in $K_S-K_T=\alpha K_T\gamma T$ gives

$$K_S-K_T=\frac{\gamma^2C_VT}{V}.$$

This form yields $K_T$ from a known $K_S$ without prior knowledge of $\alpha$.

## Problem 4: A solid with one frequency scale

Let $F=\Phi(V)+F_\text{vib}$, where $F_\text{vib}$ belongs to harmonic oscillators whose frequencies are all proportional to one characteristic temperature $\theta(V)$. Find the thermal pressure. Then find how $K_S$ changes on heating at fixed volume if $\gamma/V$ is constant.

**Solution.** An oscillator of angular frequency $\omega$ contributes $k_BT\ln[2\sinh(\hbar\omega/2k_BT)]$ to $F$. The sum over the oscillators therefore has the form

$$F_\text{vib}=T\,f(y),\qquad y=\frac{\theta(V)}{T}.$$

The entropy is $S=-\partial F/\partial T=-f+yf'$, and the vibrational energy is $U_\text{vib}=F_\text{vib}+TS=\theta f'(y)$. The vibrational pressure is

$$P_\text{vib}=-\left(\frac{\partial F_\text{vib}}{\partial V}\right)_T=-f'(y)\frac{d\theta}{dV}=-\frac{d\ln\theta}{d\ln V}\,\frac{U_\text{vib}}{V}.$$

At fixed volume, $P$ changes with $U$ through this term, so the definition of $\gamma$ gives $\gamma=-d\ln\theta/d\ln V$, a function of volume. Consequently

$$P(V,T)-P(V,T_0)=\frac{\gamma}{V}\left[U_\text{vib}(V,T)-U_\text{vib}(V,T_0)\right].$$

The entropy depends on $y$ alone and, since $C_V>0$, varies monotonically with it. An adiabatic change therefore keeps $y$ fixed, and $U_\text{vib}=\theta f'(y)$ is then proportional to $\theta$. With $\gamma/V$ constant,

$$-V\left(\frac{\partial P_\text{vib}}{\partial V}\right)_S=-\frac{\gamma}{V}U_\text{vib}\,\frac{d\ln\theta}{d\ln V}=\gamma P_\text{vib}.$$

The remaining part of $K_S$ comes from $\Phi(V)$ and does not change at fixed volume. Hence

$$K_S(V,T)-K_S(V,T_0)=\gamma\left[P(V,T)-P(V,T_0)\right].$$

## Problem 5: Energy and heat capacity in the Debye model

For two atoms per formula unit, let the number of modes below $\omega$ be $6u^3$ with $u=\omega/\omega_D\le1$, and let $\theta=\hbar\omega_D/k_B$. Find $U_\text{vib}$ and $C_V$, and enclose the thermal pressure between two bounds.

**Solution.** The mean energy of an oscillator is $\tfrac12\hbar\omega\coth(\hbar\omega/2k_BT)$, and $6\,d(u^3)$ modes lie in $du$, where $d(u^3)=3u^2\,du$. Therefore

$$U_\text{vib}=9k_B\theta\int_0^1u^3\coth\frac{u\theta}{2T}\,du .$$

This energy includes the zero-point part, which cancels in differences at fixed volume. Differentiation with respect to $T$ gives

$$C_V=6k_B\int_0^1\left(\frac{z}{\sinh z}\right)^2d(u^3),\qquad z=\frac{u\theta}{2T}.$$

For $z>0$ the factor $z/\sinh z$ is below 1 and decreases with $z$. Since $z$ falls as $T$ rises, $C_V$ increases with temperature and stays below $6k_B\int_0^1d(u^3)=6k_B$. For $\gamma>0$ and $T>T_0$ the integral of Problem 1 is thus enclosed:

$$\frac{\gamma C_V(T_0)}{V}(T-T_0)<P(V,T)-P(V,T_0)<\frac{6\gamma k_B}{V}(T-T_0).$$

## Problem 6: Thermal pressure of NaCl

NaCl is heated at constant volume from $T_0=$ 300 K to $T_1=$ 1000 K. Find the pressure rise.

**Data.** The compiled lattice constant at 300 K is 5.64 Å (Wikipedia). The model parameters are an assumed $\gamma=$ 1.6 and an assumed $\theta=$ 300 K, both at the volume of this lattice constant. The state at $T_0$ is assumed to have zero pressure.

**Solution.** The cubic cell of the rock-salt structure holds four formula units, so

$$V=\frac{a^3}{4},$$

which is 44.9 Å$^3$. The Debye integral for the energy gives $U_\text{vib}(T_1)-U_\text{vib}(T_0)=$ 0.357 eV per formula unit. Multiplication by $\gamma/V$ gives

$$P(V,T_1)-P(V,T_0)=\frac{\gamma}{V}\left[U_\text{vib}(T_1)-U_\text{vib}(T_0)\right],$$

with the value **2.04 GPa**. The bounds of Problem 5 are 1.97 GPa and 2.07 GPa, and the result lies between them.

For a pressure scale this means the following. At the volume $V$, the isotherm for $T_0$ reads zero pressure. If the crystal has this volume at $T_1$, its pressure in the model is 2.04 GPa, and this amount has to be added to the reading of the isotherm.

## Problem 7: The moduli of NaCl at both ends of the path

Find $K_S$, $K_T$, $\alpha$ and $K_S/K_T$ at $T_0$ and $T_1$ for the volume of Problem 6.

**Data.** The compiled elastic constants at 300 K are $C_{11}=$ 49.5 GPa and $C_{12}=$ 13.11 GPa (X. Wang et al. 2016). They are assumed to be adiabatic and to belong to the state at $T_0$. The ratio $\gamma/V$ is assumed constant.

**Solution.** A small volume change $dV$ of a cubic crystal under hydrostatic pressure strains each axis by one third of $dV/V$. The normal stress on each face changes by $\frac{C_{11}+2C_{12}}{3}\,\frac{dV}{V}=-dP$, so

$$K_S(T_0)=\frac{C_{11}+2C_{12}}{3}.$$

Problem 4 supplies the modulus at the hot end:

$$K_S(T_1)=K_S(T_0)+\gamma\left[P(V,T_1)-P(V,T_0)\right].$$

At each temperature, Problems 3 and 1 then give

$$K_T=K_S-\frac{\gamma^2C_VT}{V},\qquad \alpha=\frac{\gamma C_V}{VK_T}.$$

| Quantity | at $T_0$ | at $T_1$ |
|---|---|---|
| $C_V/k_B$ | 5.71 | 5.97 |
| $\alpha K_T$ in MPa/K | 2.81 | 2.94 |
| $K_S$ in GPa | 25.2 | 28.5 |
| $K_T$ in GPa | 23.9 | 23.8 |
| $\alpha$ in 1/K | 1.18 × 10⁻⁴ | 1.24 × 10⁻⁴ |

The ratio follows from

$$\frac{K_S}{K_T}=\frac{C_P}{C_V}=1+\alpha\gamma T .$$

It is **1.057** at 300 K and **1.198** at 1000 K. Along this path of constant volume the model's $K_S$ is larger at $T_1$ than at $T_0$, while its $K_T$ is smaller. An adiabatic modulus used in place of $K_T$ would therefore be too large by 5.7 percent at the cold end and by 20 percent at the hot end.